# Static Screening in Doped GaAs from the Thomas-Fermi to Debye Limits: test program

```python
"""Static screening by a free-electron gas at finite temperature.

Result under test (Hartree atomic units, k_B = 1):
    q_s^2 = (4 pi / kappa) (dn/dmu)_T
tends to q_TF^2 = 6 pi n / (kappa E_F) when T << T_F and to
q_D^2 = 4 pi n / (kappa T) when T >> T_F. At fixed density n it lies below
both values at every finite T > 0 and falls as T rises.

Symbols: mass = effective mass, kappa = background dielectric constant,
eta = mu/T, t = T/T_F,
I_plus  = integral of y^(1/2)  / (exp(y-eta)+1) over y from 0 to infinity,
I_minus = integral of y^(-1/2) / (exp(y-eta)+1) over the same range.
Example: n-type GaAs with customary rounded band parameters as inputs.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import expit

bohr = constants.physical_constants["Bohr radius"][0]
hartree = constants.physical_constants["Hartree energy"][0]
kelvin = constants.k / hartree          # one kelvin in hartree

mass, kappa = 0.067, 12.9
density_cm3 = 1.0e17
n = density_cm3 * 1e6 * bohr**3
k_fermi = (3 * np.pi**2 * n) ** (1 / 3)
e_fermi = k_fermi**2 / (2 * mass)
t_fermi = e_fermi / kelvin              # in kelvin
a_star = kappa / mass
q2_tf = 6 * np.pi * n / (kappa * e_fermi)


def fermi_integrals(eta):
    """I_plus and I_minus with y = x^2; the even smooth integrand makes
    the trapezoidal rule converge exponentially."""
    eta = np.asarray(eta, dtype=float)[..., None]
    x = np.linspace(0.0, np.sqrt(max(np.max(eta), 0.0) + 45.0), 401)
    weight = np.full(x.size, 2 * (x[1] - x[0]))
    weight[[0, -1]] *= 0.5
    f = expit(eta - x**2)
    return (weight * x**2 * f).sum(-1), (weight * f).sum(-1)


def solve_eta(t):
    target = (2 / 3) * t**-1.5
    return brentq(lambda e: fermi_integrals(e)[0] / target - 1,
                  -40.0, 1 / t + 5.0, xtol=1e-13)


def screening(t):
    """eta, I_plus, I_minus, q_s^2/q_TF^2, q_s^2/q_D^2 at t = T/T_F."""
    eta = solve_eta(t)
    i_plus, i_minus = fermi_integrals(eta)
    return (eta, i_plus, i_minus,
            np.sqrt(t) * i_minus / 2, i_minus / (2 * i_plus))


def density_from_k_space(mu, temp):
    """Electrons per volume, counted over k with two spins."""
    top = np.sqrt(2 * mass * (max(mu, 0.0) + 40 * temp))
    breaks = [np.sqrt(2 * mass * mu)] if mu > 0 else None
    value, _ = quad(lambda k: k**2 / np.pi**2
                    * expit((mu - k**2 / (2 * mass)) / temp),
                    0.0, top, points=breaks, epsabs=0.0, epsrel=1e-10,
                    limit=200)
    return value


temperatures = [4.0, 20.0, 77.0, 150.0, 300.0]
rows = [screening(T / t_fermi) for T in temperatures]

# Density and its derivative from state counting against the formulas.
for T, (eta, _, _, r_tf, r_d) in zip(temperatures, rows):
    temp = T * kelvin
    mu, step = eta * temp, 0.01 * temp
    assert abs(density_from_k_space(mu, temp) / n - 1) < 1e-7
    slope = (density_from_k_space(mu + step, temp)
             - density_from_k_space(mu - step, temp)) / (2 * step)
    q2_definition = 4 * np.pi * slope / kappa
    q2_debye = 4 * np.pi * n / (kappa * temp)
    assert abs(q2_definition / (r_tf * q2_tf) - 1) < 1e-4
    assert abs(q2_definition / (r_d * q2_debye) - 1) < 1e-4

# Limits and leading corrections.
cold_coefficient = np.pi**2 / 12
hot_coefficient = np.sqrt(2) / (3 * np.sqrt(np.pi))
t_cold, t_hot = 0.02, 100.0
assert abs((1 - screening(t_cold)[3]) / t_cold**2
           / cold_coefficient - 1) < 0.01
assert abs((1 - screening(t_hot)[4]) * t_hot**1.5
           / hot_coefficient - 1) < 0.005

# Both bounds and the steady fall with temperature at fixed density.
scan = np.array([screening(t)[3:] for t in np.geomspace(0.02, 100, 120)])
assert np.all(scan < 1)
assert np.all(np.diff(scan[:, 0]) < 0)

# Two Fermi functions of equal density cross exactly once.
energy = np.linspace(0, 10 * e_fermi, 5001)
f_cool = expit(rows[2][0] - energy / (77.0 * kelvin))
f_warm = expit(rows[4][0] - energy / (300.0 * kelvin))
signs = np.sign(f_cool - f_warm)
assert signs[0] > 0 and signs[-1] < 0
assert np.count_nonzero(np.diff(signs)) == 1

# Static Lindhard response at 77 K, integrated from its definition.
temp77 = 77.0 * kelvin
eta77, i_plus77, _, r_tf77, r_d77 = rows[2]
dn_dmu77 = r_tf77 * 1.5 * n / e_fermi


def lindhard(q):
    top = np.sqrt(2 * mass * temp77 * (max(eta77, 0) + 45)) + q
    node, wk = np.polynomial.legendre.leggauss(240)
    k = (0.5 * top * (node + 1))[:, None]
    wk = (0.5 * top * wk)[:, None]
    cosine, wc = np.polynomial.legendre.leggauss(60)
    e_mean = (k**2 + q**2 / 4) / (2 * mass)
    e_half = k * q * cosine / (2 * mass)
    lower = expit(eta77 - (e_mean - e_half) / temp77)
    upper = expit(eta77 - (e_mean + e_half) / temp77)
    integrand = k**2 * (lower - upper) / (2 * e_half)
    return 2 * (2 * np.pi) / (2 * np.pi) ** 3 * np.sum(wk * wc * integrand)


gap_large = 1 - lindhard(0.10 * k_fermi) / dn_dmu77
gap_small = 1 - lindhard(0.05 * k_fermi) / dn_dmu77
assert 0 < gap_small < 1e-3
assert abs(gap_large / gap_small - 4) < 0.08   # deviation scales as q^2
response_at_qs = lindhard(np.sqrt(r_tf77 * q2_tf)) / dn_dmu77

# Nonlinear Poisson equation outside a weakly charged sphere at 77 K.
# Lengths are in Debye lengths; potential = strength * T * w / x.
strength = 1e-3


def poisson(x, w):
    local = fermi_integrals(eta77 + strength * w[0] / x)[0]
    return np.vstack([w[1], x * (local / i_plus77 - 1) / strength])


x_start, x_end = 0.5, 15.0
grid = np.linspace(x_start, x_end, 150)
guess = np.vstack([x_start * np.exp(-(grid - x_start)),
                   -x_start * np.exp(-(grid - x_start))])
solution = solve_bvp(poisson,
                     lambda wa, wb: np.array([wa[0] - x_start, wb[0]]),
                     grid, guess, tol=1e-6, max_nodes=5000)
assert solution.success
decay = np.log(solution.sol(1.0)[0] / solution.sol(4.0)[0]) / 3
assert abs(decay / np.sqrt(r_d77) - 1) < 1e-3

# Exchange at T = 0: second derivative of the energy per volume.


def energy_density(rho):
    k = (3 * np.pi**2 * rho) ** (1 / 3)
    return rho * (0.3 * k**2 / mass - 3 * k / (4 * np.pi * kappa))


h = 1e-3 * n
curvature = (energy_density(n + h) - 2 * energy_density(n)
             + energy_density(n - h)) / h**2
exchange_share = 1 / (np.pi * k_fermi * a_star)
assert abs(curvature / (2 * e_fermi / (3 * n))
           - (1 - exchange_share)) < 1e-5

# Worked example.
print("n-type GaAs: inputs and derived scales")
print(f"effective mass = {mass:.3f} electron masses")
print(f"dielectric constant = {kappa:.1f} (no unit)")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"electron density = {n:.4e} bohr^-3")
print(f"one kelvin = {kelvin:.5e} hartree")
print(f"k_F = {k_fermi:.5e} bohr^-1")
print(f"E_F = {e_fermi:.4e} hartree")
print(f"T_F = {t_fermi:.2f} K")
print(f"a* = kappa/m = {a_star:.2f} bohr")
print(f"n^(1/3) a* = {n**(1/3) * a_star:.3f} (no unit)")
print(f"q_TF^2 = {q2_tf * 1e5:.4f} x 1e-5 bohr^-2")
print(f"1/q_TF = {1 / np.sqrt(q2_tf):.2f} bohr")
print("Solution of the density condition (no units except T)")
print("  T/K     T/T_F       eta      I_plus    I_minus")
for T, row in zip(temperatures, rows):
    print(f"{T:5.0f} {T / t_fermi:9.4f} {row[0]:10.4f}"
          f" {row[1]:11.5f} {row[2]:10.5f}")
print("Ratios of q_s^2 to the two limiting values (no units except T)")
print("  T/K  q_s^2/q_TF^2  q_s^2/q_D^2")
for T, row in zip(temperatures, rows):
    print(f"{T:5.0f} {row[3]:12.4f} {row[4]:12.4f}")
print("Squared wavevectors in 1e-5 bohr^-2; lengths as marked")
print("  T/K    q_s^2     q_D^2   1/q_s (bohr)  1/q_s (nm)")
for T, row in zip(temperatures, rows):
    q2 = row[3] * q2_tf
    q2_debye = 4 * np.pi * n / (kappa * T * kelvin)
    length = 1 / np.sqrt(q2)
    print(f"{T:5.0f} {q2 * 1e5:9.4f} {q2_debye * 1e5:9.4f}"
          f" {length:11.2f} {length * bohr * 1e9:11.3f}")
cross = screening(2 / 3)
print(f"crossover 2 T_F/3 = {2 * t_fermi / 3:.2f} K")
print(f"q_s^2/q_TF^2 at crossover = {cross[3]:.4f} (no unit)")
cold_series = 1 - cold_coefficient * (4.0 / t_fermi) ** 2
hot_series = 1 - hot_coefficient * (300.0 / t_fermi) ** -1.5
print(f"cold coefficient pi^2/12 = {cold_coefficient:.4f} (no unit)")
print(f"hot coefficient = {hot_coefficient:.4f} (no unit)")
print(f"cold series, q_s^2/q_TF^2 at 4 K = {cold_series:.4f} (no unit)")
print(f"hot series, q_s^2/q_D^2 at 300 K = {hot_series:.4f} (no unit)")
print("Limits of the model (no units)")
print(f"response at q = q_s over q -> 0, 77 K = {response_at_qs:.4f}")
print(f"exchange share 1/(pi k_F a*), T = 0 = {exchange_share:.4f}")
print(f"exchange factor on q_s^2, T = 0 = {1 / (1 - exchange_share):.3f}")
print("all assertions hold")
```

Printed output:

```
n-type GaAs: inputs and derived scales
effective mass = 0.067 electron masses
dielectric constant = 12.9 (no unit)
electron density = 1.0e+17 cm^-3
electron density = 1.4818e-08 bohr^-3
one kelvin = 3.16681e-06 hartree
k_F = 7.59874e-03 bohr^-1
E_F = 4.3090e-04 hartree
T_F = 136.07 K
a* = kappa/m = 192.54 bohr
n^(1/3) a* = 0.473 (no unit)
q_TF^2 = 5.0250 x 1e-5 bohr^-2
1/q_TF = 141.07 bohr
Solution of the density condition (no units except T)
  T/K     T/T_F       eta      I_plus    I_minus
    4    0.0294    33.9928   132.26734   11.65650
   20    0.1470     6.6778    11.83035    5.11408
   77    0.5659     1.1794     1.56605    1.96230
  150    1.1024    -0.2032     0.57598    0.93982
  300    2.2048    -1.3896     0.20364    0.37686
Ratios of q_s^2 to the two limiting values (no units except T)
  T/K  q_s^2/q_TF^2  q_s^2/q_D^2
    4       0.9993       0.0441
   20       0.9803       0.2161
   77       0.7381       0.6265
  150       0.4934       0.8158
  300       0.2798       0.9253
Squared wavevectors in 1e-5 bohr^-2; lengths as marked
  T/K    q_s^2     q_D^2   1/q_s (bohr)  1/q_s (nm)
    4    5.0214  113.9571      141.12       7.468
   20    4.9262   22.7914      142.48       7.540
   77    3.7088    5.9198      164.20       8.689
  150    2.4792    3.0389      200.84      10.628
  300    1.4059    1.5194      266.70      14.113
crossover 2 T_F/3 = 90.71 K
q_s^2/q_TF^2 at crossover = 0.6799 (no unit)
cold coefficient pi^2/12 = 0.8225 (no unit)
hot coefficient = 0.2660 (no unit)
cold series, q_s^2/q_TF^2 at 4 K = 0.9993 (no unit)
hot series, q_s^2/q_D^2 at 300 K = 0.9188 (no unit)
Limits of the model (no units)
response at q = q_s over q -> 0, 77 K = 0.9238
exchange share 1/(pi k_F a*), T = 0 = 0.2176
exchange factor on q_s^2, T = 0 = 1.278
all assertions hold
```
